# Finding Unbalanced Reactions in a Pyrolysis Mechanism from Its Left Null Space: test program

```python
# RESULT UNDER TEST
# An element's composition vector e (atoms per species) lies in the left null
# space of the net stoichiometric matrix N (species x reactions) if and only if
# every reaction conserves that element. With E the stacked element vectors and
# B the atoms created per reaction,
#   dim(rowspace(E) intersect leftnull(N)) = rank(E) - rank(B).
# For dn/dt = N v, the element total drifts at the rate (e^T N) v.
# Example: pyrolysis of trimethylgallium in hydrogen, closed isothermal vessel.
# Amounts in the simulation are relative to the initial trimethylgallium.
import re
from collections import Counter
from fractions import Fraction
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import eigvalsh_tridiagonal

SPECIES = ["Ga(CH3)3", "Ga(CH3)2", "GaCH3", "(CH3)2GaCH2", "C2H6",
           "CH3", "H2", "Ga", "CH4", "H"]
MECHANISM = [
    "Ga(CH3)3 -> Ga(CH3)2 + CH3",
    "Ga(CH3)2 -> GaCH3 + CH3",
    "GaCH3 -> Ga + CH3",
    "CH3 + H2 -> CH4 + H",
    "CH4 + H -> CH3 + H2",
    "CH3 + CH3 -> C2H6",
    "CH3 + H -> CH4",
    "H + H -> H2",
    "Ga(CH3)3 + H -> Ga(CH3)2 + CH4",
    "Ga(CH3)2 + H -> GaCH3 + CH4",
    "GaCH3 + H -> Ga + CH4",
    "Ga(CH3)3 + CH3 -> (CH3)2GaCH2 + CH4"]
# Rough round Arrhenius parameters: prefactor (1/s or cm3/s), energy (eV).
ARRHENIUS = [(1e15, 2.6), (1e15, 1.5), (1e16, 3.3), (1e-11, 0.6),
             (2e-10, 0.55), (5e-11, 0.0), (1e-10, 0.0), (1e-14, 0.0),
             (1e-10, 0.4), (1e-10, 0.4), (1e-10, 0.4), (1e-12, 0.4)]


def atoms(text):
    """Count atoms in a formula or in a whole side of a reaction."""
    text = re.sub(r"\((\w+)\)(\d+)", lambda m: m[1] * int(m[2]), text)
    count = Counter()
    for symbol, number in re.findall(r"([A-Z][a-z]?)(\d*)", text):
        count[symbol] += int(number or 1)
    return count


def sides(reaction):
    return [[s.strip() for s in part.split("+") if s.strip()]
            for part in reaction.split("->")]


def stoichiometric_matrix(species, mechanism):
    net = np.zeros((len(species), len(mechanism)), dtype=int)
    for j, reaction in enumerate(mechanism):
        left, right = sides(reaction)
        for name in left:
            net[species.index(name), j] -= 1
        for name in right:
            net[species.index(name), j] += 1
    return net


def left_null_space(net):
    """Exact rational basis of {l: l^T net = 0}, and its free species."""
    n = net.shape[0]
    rows = [[Fraction(int(a)) for a in column] for column in net.T]
    pivots = []
    for c in range(n):
        k = len(pivots)
        p = next((i for i in range(k, len(rows)) if rows[i][c] != 0), None)
        if p is None:
            continue
        rows[k], rows[p] = rows[p], rows[k]
        scale = rows[k][c]
        rows[k] = [a / scale for a in rows[k]]
        for i in range(len(rows)):
            if i != k and rows[i][c] != 0:
                factor = rows[i][c]
                rows[i] = [a - factor * b for a, b in zip(rows[i], rows[k])]
        pivots.append(c)
    free = [c for c in range(n) if c not in pivots]
    basis = []
    for f in free:
        vector = [Fraction(0)] * n
        vector[f] = Fraction(1)
        for i, c in enumerate(pivots):
            vector[c] = -rows[i][f]
        basis.append(vector)
    return basis, free


def rebuild(vector, basis, free):
    """Member of the null space that agrees with vector on the free species."""
    return [sum((int(vector[f]) * b[i] for f, b in zip(free, basis)),
                Fraction(0)) for i in range(len(vector))]


def contains(vector, basis, free):
    return all(a == int(b) for a, b in zip(rebuild(vector, basis, free), vector))


def rank(matrix):
    return int(np.linalg.matrix_rank(np.asarray(matrix, dtype=float)))


def audit(species, mechanism, elements=("Ga", "C", "H")):
    """Null-space verdicts, checked against atom counts in the reaction text."""
    net = stoichiometric_matrix(species, mechanism)
    basis, free = left_null_space(net)
    comp = np.array([[atoms(s)[x] for s in species] for x in elements])
    verdict = [contains(e, basis, free) for e in comp]
    created = np.array([[atoms(r.split("->")[1])[x] - atoms(r.split("->")[0])[x]
                         for r in mechanism] for x in elements])
    assert np.array_equal(comp @ net, created)
    assert verdict == [not row.any() for row in created]
    # Independent null space from the singular value decomposition.
    u, _, _ = np.linalg.svd(net.astype(float))
    null = u[:, rank(net):]
    exact = np.array(basis, dtype=float).reshape(-1, len(species))
    assert len(basis) == null.shape[1]
    assert np.allclose(exact @ null @ null.T, exact, atol=1e-9)
    # Dimension of the intersection from its definition.
    common = rank(comp) + len(basis) - rank(np.vstack([comp, exact]))
    assert common == rank(comp) - rank(created)
    flagged = [j + 1 for j in range(len(mechanism)) if (comp @ net)[:, j].any()]
    return dict(net=net, basis=basis, free=free, comp=comp, verdict=verdict,
                flagged=flagged, nullity=len(basis), common=common)


def replaced(index, reaction):
    new = list(MECHANISM)
    new[index] = reaction
    return new


sound = audit(SPECIES, MECHANISM)
assert all(sound["verdict"]) and sound["nullity"] == 3
full_rank = rank(sound["net"])
essential = [rank(np.delete(sound["net"], j, axis=1)) < full_rank
             for j in range(len(MECHANISM))]

lost_methyl = replaced(1, "Ga(CH3)2 -> GaCH3")
mistyped = replaced(11, "Ga(CH3)3 + CH3 -> (CH3)2GaCH2 + CH3")
adduct_species = ["(CH3)3GaNH3", "(CH3)2GaNH2", "NH3"] + SPECIES
adduct_steps = ["Ga(CH3)3 + NH3 -> (CH3)3GaNH3",
                "(CH3)3GaNH3 -> (CH3)2GaNH2 + CH4"]
small_species = ["Ga(CH3)3", "Ga(CH3)2", "GaCH3", "Ga", "CH3"]
cases = {
    "sound": sound,
    "lost CH3 in R2": audit(SPECIES, lost_methyl),
    "CH3 typed for CH4 in R12": audit(SPECIES, mistyped),
    "R13: Ga -> nothing": audit(SPECIES, MECHANISM + ["Ga -> "]),
    "R13: Ga -> Ga_wall": audit(["Ga_wall"] + SPECIES,
                                MECHANISM + ["Ga -> Ga_wall"]),
    "R13: Ga + C2H6 -> Ga(CH3)2": audit(
        SPECIES, MECHANISM + ["Ga + C2H6 -> Ga(CH3)2"]),
    "inert H2 (no R4,R5,R8)": audit(
        SPECIES, [r for j, r in enumerate(MECHANISM) if j not in (3, 4, 7)]),
    "R1-R3 only, 5 species": audit(small_species, MECHANISM[:3]),
    "with NH3 adduct (Ga,C,H,N)": audit(
        adduct_species, MECHANISM + adduct_steps, ("Ga", "C", "H", "N")),
}
fault_a = cases["lost CH3 in R2"]
fault_b = cases["CH3 typed for CH4 in R12"]
survivor = fault_a["comp"][2] - 3 * fault_a["comp"][1]
assert contains(survivor, fault_a["basis"], fault_a["free"])
assert fault_a["nullity"] == 2 and fault_b["nullity"] == 3
forced_h = rebuild(fault_b["comp"][2], fault_b["basis"], fault_b["free"])
odd = SPECIES.index("(CH3)2GaCH2")
assert forced_h[odd] != int(fault_b["comp"][2][odd])
assert all(cases["R13: Ga + C2H6 -> Ga(CH3)2"]["verdict"])
assert all(cases["R13: Ga -> Ga_wall"]["verdict"])
assert not cases["R13: Ga -> nothing"]["verdict"][0]

# Random editing errors; each audit compares null space and atom counts.
rng = np.random.default_rng(7)


def corrupt(reaction):
    parts = sides(reaction)
    part = parts[rng.integers(2)]
    action = rng.integers(3)
    if action == 0 and part:
        part.pop(rng.integers(len(part)))
    elif action == 1 and part:
        part[rng.integers(len(part))] = SPECIES[rng.integers(len(SPECIES))]
    else:
        part.append(SPECIES[rng.integers(len(SPECIES))])
    return " + ".join(parts[0]) + " -> " + " + ".join(parts[1])


single_trials, multiple_trials = 240, 120
single_bad = single_blind = 0
for _ in range(single_trials):
    j = int(rng.integers(len(MECHANISM)))
    result = audit(SPECIES, replaced(j, corrupt(MECHANISM[j])))
    if not all(result["verdict"]):
        single_bad += 1
        single_blind += result["nullity"] == sound["nullity"]
        assert result["nullity"] == sound["nullity"] - (0 if essential[j] else 1)
assert 0 < single_blind < single_bad
multiple_bad = 0
for _ in range(multiple_trials):
    trial = list(MECHANISM)
    for j in rng.choice(len(MECHANISM), size=3, replace=False):
        trial[j] = corrupt(trial[j])
    multiple_bad += not all(audit(SPECIES, trial)["verdict"])

# Reactor example.
temperature, pressure_torr, fraction, duration = 900.0, 76.0, 1e-4, 0.5
k_ev = const.k / const.e


def simulate(mechanism, temp):
    net = stoichiometric_matrix(SPECIES, mechanism)
    reactants = [[SPECIES.index(s) for s in sides(r)[0]] for r in mechanism]
    density = pressure_torr * const.torr / (const.k * temp) * 1e-6
    precursor = fraction * density
    raw = np.array([a * np.exp(-e / (k_ev * temp)) for a, e in ARRHENIUS])
    k = np.array([c * precursor ** (len(r) - 1) for c, r in zip(raw, reactants)])

    def rates(y):
        return np.array([c * np.prod(y[r], axis=0) for c, r in zip(k, reactants)])

    def jacobian(t, y):
        slope = np.zeros((len(k), len(y)))
        for j, r in enumerate(reactants):
            for p, i in enumerate(r):
                others = [y[q] for m, q in enumerate(r) if m != p]
                slope[j, i] += k[j] * np.prod(others)
        return net @ slope

    start = np.zeros(len(SPECIES))
    start[SPECIES.index("Ga(CH3)3")] = 1.0
    start[SPECIES.index("H2")] = (1 - fraction) / fraction
    run = solve_ivp(lambda t, y: net @ rates(y), (0, duration), start,
                    method="Radau", jac=jacobian, rtol=1e-8, atol=1e-13,
                    dense_output=True)
    assert run.success
    grid = np.concatenate([[0.0], np.geomspace(1e-10, duration, 6000)])
    path = run.sol(grid)
    extent = trapezoid(rates(path), grid, axis=1)
    return dict(start=start, end=run.y[:, -1], path=path, extent=extent,
                raw=raw, density=density, precursor=precursor)


comp = sound["comp"]
run_ok = simulate(MECHANISM, temperature)
run_hot = simulate(MECHANISM, temperature + 50)
run_a = simulate(lost_methyl, temperature)
run_b = simulate(mistyped, temperature)
drift_ok = comp @ (run_ok["end"] - run_ok["start"])
drift_hot = comp @ (run_hot["end"] - run_hot["start"])
assert np.max(np.abs(drift_ok)) < 1e-6 and np.max(np.abs(drift_hot)) < 1e-6
drifts = []
for run, case in ((run_a, fault_a), (run_b, fault_b)):
    measured = comp @ (run["end"] - run["start"])
    predicted = (comp @ case["net"]) @ run["extent"]
    # Allowance for dense-output interpolation and trapezoidal quadrature.
    assert np.all(np.abs(measured - predicted) < 1e-3 * np.abs(predicted) + 1e-7)
    drifts.append((measured, predicted))
hydrogen_total = comp[2] @ run_ok["start"]

# Size of neglected effects; diffusivity and gap are rough. The gallium vapour
# pressure is set about ten times too low: it is near 1e-7 Torr at 900 K.
gap_cm, diffusivity_ref, ga_vapour_torr, k_recombine = 2.0, 0.4, 1e-8, 5e-11
diffusivity = diffusivity_ref * (temperature / 300) ** 1.7 * 760 / pressure_torr
wall_time = 4 * gap_cm ** 2 / (np.pi ** 2 * diffusivity)
cells = 400
diagonal = np.full(cells, 2.0)
diagonal[0], diagonal[-1] = 3.0, 1.0  # absorbing wall, reflecting lid
slowest = eigvalsh_tridiagonal(diagonal, -np.ones(cells - 1),
                               select="i", select_range=(0, 0))[0]
wall_numeric = (gap_cm / cells) ** 2 / (diffusivity * slowest)
assert abs(wall_numeric / wall_time - 1) < 1e-3
ga_pressure = run_ok["end"][SPECIES.index("Ga")] * fraction * pressure_torr
methyl_peak = run_ok["path"][SPECIES.index("CH3")].max() * run_ok["precursor"]
recombination = k_recombine * methyl_peak / run_ok["raw"][1]
cooling = fraction * ARRHENIUS[0][1] / (3.5 * k_ev)
mole_change = run_ok["end"].sum() / run_ok["start"].sum() - 1
rate_factor = np.exp(ARRHENIUS[0][1] / k_ev
                     * (1 / temperature - 1 / (temperature + 20)))

for j, reaction in enumerate(MECHANISM):
    a, e = ARRHENIUS[j]
    unit = "1/s" if len(sides(reaction)[0]) == 1 else "cm3/s"
    print(f"R{j+1} {reaction}; A={a:.0e} {unit}, E={e} eV, k={run_ok['raw'][j]:.2e}")
print("species order:", ", ".join(SPECIES))
print(f"species {len(SPECIES)}, reactions {len(MECHANISM)}, rank {full_rank}")
for f, vector in zip(sound["free"], sound["basis"]):
    print(f"basis vector, free {SPECIES[f]}:", " ".join(str(a) for a in vector))
for name, vector in zip(("Ga", "C", "H"), comp):
    print(f"element vector {name}:", " ".join(str(a) for a in vector))
print("essential reactions:", [j + 1 for j in range(12) if essential[j]])
for name, c in cases.items():
    marks = " ".join("yes" if v else "no" for v in c["verdict"])
    print(f"{name}: dim {c['nullity']}, shared {c['common']}, "
          f"in L: {marks}, flagged {c['flagged']}")
print(f"R12 fault: H in (CH3)2GaCH2 forced by the chosen free species {forced_h[odd]}, true {comp[2][odd]}")
print(f"single edits {single_trials}: unbalanced {single_bad}, "
      f"dimension unchanged {single_blind}")
print(f"triple edits {multiple_trials}: unbalanced {multiple_bad}")
print(f"T {temperature:.0f} K, p {pressure_torr:.0f} Torr, "
      f"fraction {fraction:.0e}, time {duration} s")
print(f"gas density {run_ok['density']:.3e} cm^-3, "
      f"precursor {run_ok['precursor']:.3e} cm^-3")
for name, run in (("sound", run_ok), ("R2 fault", run_a), ("R12 fault", run_b)):
    print(f"{name}: Ga(CH3)3 converted {100*(1-run['end'][0]):.2f} %")
print(f"sound: largest end-point element drift (rounding noise) {np.max(np.abs(drift_ok)):.1e} atoms per Ga")
for name, (m, p) in zip(("R2 fault", "R12 fault"), drifts):
    print(f"{name}: C drift {m[1]:.4e}, H drift {m[2]:.4e} atoms per Ga")
    print(f"  from rate integral: C {p[1]:.4e}, H {p[2]:.4e}")
print(f"initial H total {hydrogen_total:.0f} atoms per Ga; "
      f"R12 relative H drift {drifts[1][0][2]/hydrogen_total:.2e}")
print(f"wall: gap {gap_cm} cm, D {diffusivity:.1f} cm2/s, time {wall_time:.3f} s, "
      f"run/wall time {duration/wall_time:.1f}")
print(f"Ga pressure {ga_pressure:.1e} Torr; saturation, underestimated about tenfold, {ga_vapour_torr:.0e} Torr")
print(f"CH3 + Ga(CH3)2 recombination / R2 rate, at most {recombination:.1e}")
print(f"cooling scale {cooling:.2f} K; mole-number change {100*mole_change:.4f} %")
print(f"R1 rate factor for +20 K: {rate_factor:.2f}")
print("success")
```

It prints:

```
R1 Ga(CH3)3 -> Ga(CH3)2 + CH3; A=1e+15 1/s, E=2.6 eV, k=2.76e+00
R2 Ga(CH3)2 -> GaCH3 + CH3; A=1e+15 1/s, E=1.5 eV, k=3.98e+06
R3 GaCH3 -> Ga + CH3; A=1e+16 1/s, E=3.3 eV, k=3.32e-03
R4 CH3 + H2 -> CH4 + H; A=1e-11 cm3/s, E=0.6 eV, k=4.37e-15
R5 CH4 + H -> CH3 + H2; A=2e-10 cm3/s, E=0.55 eV, k=1.66e-13
R6 CH3 + CH3 -> C2H6; A=5e-11 cm3/s, E=0.0 eV, k=5.00e-11
R7 CH3 + H -> CH4; A=1e-10 cm3/s, E=0.0 eV, k=1.00e-10
R8 H + H -> H2; A=1e-14 cm3/s, E=0.0 eV, k=1.00e-14
R9 Ga(CH3)3 + H -> Ga(CH3)2 + CH4; A=1e-10 cm3/s, E=0.4 eV, k=5.76e-13
R10 Ga(CH3)2 + H -> GaCH3 + CH4; A=1e-10 cm3/s, E=0.4 eV, k=5.76e-13
R11 GaCH3 + H -> Ga + CH4; A=1e-10 cm3/s, E=0.4 eV, k=5.76e-13
R12 Ga(CH3)3 + CH3 -> (CH3)2GaCH2 + CH4; A=1e-12 cm3/s, E=0.4 eV, k=5.76e-15
species order: Ga(CH3)3, Ga(CH3)2, GaCH3, (CH3)2GaCH2, C2H6, CH3, H2, Ga, CH4, H
species 10, reactions 12, rank 7
basis vector, free Ga: 1 1 1 1 0 0 0 1 0 0
basis vector, free CH4: 3 2 1 3 2 1 0 0 1 0
basis vector, free H: -3 -2 -1 -4 -2 -1 2 0 0 1
element vector Ga: 1 1 1 1 0 0 0 1 0 0
element vector C: 3 2 1 3 2 1 0 0 1 0
element vector H: 9 6 3 8 6 3 2 0 4 1
essential reactions: [6, 12]
sound: dim 3, shared 3, in L: yes yes yes, flagged []
lost CH3 in R2: dim 2, shared 2, in L: yes no no, flagged [2]
CH3 typed for CH4 in R12: dim 3, shared 2, in L: yes yes no, flagged [12]
R13: Ga -> nothing: dim 2, shared 2, in L: no yes yes, flagged [13]
R13: Ga -> Ga_wall: dim 3, shared 3, in L: yes yes yes, flagged []
R13: Ga + C2H6 -> Ga(CH3)2: dim 3, shared 3, in L: yes yes yes, flagged []
inert H2 (no R4,R5,R8): dim 4, shared 3, in L: yes yes yes, flagged []
R1-R3 only, 5 species: dim 2, shared 2, in L: yes yes yes, flagged []
with NH3 adduct (Ga,C,H,N): dim 4, shared 4, in L: yes yes yes yes, flagged []
R12 fault: H in (CH3)2GaCH2 forced by the chosen free species 9, true 8
single edits 240: unbalanced 235, dimension unchanged 46
triple edits 120: unbalanced 120
T 900 K, p 76 Torr, fraction 1e-04, time 0.5 s
gas density 8.154e+17 cm^-3, precursor 8.154e+13 cm^-3
sound: Ga(CH3)3 converted 91.68 %
R2 fault: Ga(CH3)3 converted 85.38 %
R12 fault: Ga(CH3)3 converted 91.68 %
sound: largest end-point element drift (rounding noise) 3.7e-11 atoms per Ga
R2 fault: C drift -8.5371e-01, H drift -2.5611e+00 atoms per Ga
  from rate integral: C -8.5371e-01, H -2.5611e+00
R12 fault: C drift 3.1086e-15, H drift -9.6545e-05 atoms per Ga
  from rate integral: C 0.0000e+00, H -9.6545e-05
initial H total 20007 atoms per Ga; R12 relative H drift -4.83e-09
wall: gap 2.0 cm, D 25.9 cm2/s, time 0.063 s, run/wall time 8.0
Ga pressure 3.3e-03 Torr; saturation, underestimated about tenfold, 1e-08 Torr
CH3 + Ga(CH3)2 recombination / R2 rate, at most 2.1e-06
cooling scale 0.86 K; mole-number change 0.0114 %
R1 rate factor for +20 K: 2.07
success
```
